# Why the first field correction to ion mobility is quadratic: a program that tests the result

```python
# RESULT UNDER TEST: in an isotropic gas the ion mobility K = W/E is even in E.
# If it has a Taylor expansion, K = K(0) * [1 + alpha*(E/N)^2 + ...].
# W drift velocity, E field, N gas density, T temperature, q and m ion charge
# and mass, sigma cross section, vT = sqrt(kT/m), u = velocity/vT.
# eps = qE/(N sigma kT): energy gained over 1/(N sigma), divided by kT.
# Model: ions leave u at rate N*sigma*vT*R(u), R = sqrt(u^2 + 8/pi), and restart
# with density proportional to R*F, where F is the Maxwellian.
import numpy as np
import sympy as sp
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

q, kB = const.e, const.k
temperature = 300.0
pressure_torr = 0.1
mass = 2 * 15.999 * const.atomic_mass
sigma = 1.0e-18
gap = 0.05
townsend = 1.0e-21
density = pressure_torr * const.torr / (kB * temperature)
standard_density = const.atm / (kB * 273.15)
vT = np.sqrt(kB * temperature / mass)
eps_per_td = q * townsend / (sigma * kB * temperature)

# Quadrature over the Maxwellian: ux by Hermite, transverse energy by Laguerre.
ux, wx = np.polynomial.hermite_e.hermegauss(80)
st, wt = np.polynomial.laguerre.laggauss(40)
UX = ux[:, None]
P = 2 * st[None, :] + 8 / np.pi
WEIGHT = wx[:, None] * wt[None, :] / np.sqrt(2 * np.pi)
nodes, node_weights = legendre.leggauss(160)
t_end = 25 / (density * sigma * vT)
TIME = 0.5 * t_end * (nodes + 1)
TIME_WEIGHT = 0.5 * t_end * node_weights


def drift_velocity(field, gas_density, speed_part=1.0, constant=0.0, tilt=0.0):
    """Mean displacement per free flight over mean duration, in SI units."""
    accel = q * field / mass
    start = (vT * UX)[:, :, None]
    p = (vT**2 * P)[:, :, None]

    def rate_integral(v):
        root = np.sqrt(v * v + p)
        part = 0.5 * (v * root + p * np.arcsinh(v / np.sqrt(p)))
        return speed_part * part + constant * vT * v + 0.5 * tilt * v * v

    velocity = start + accel * TIME
    path = (rate_integral(velocity) - rate_integral(start)) / accel
    survival = np.exp(-gas_density * sigma * path)
    start_rate = (speed_part * np.sqrt(start**2 + p)
                  + constant * vT + tilt * start)
    weight = WEIGHT[:, :, None] * start_rate * survival * TIME_WEIGHT
    return np.sum(weight * velocity) / np.sum(weight)


# Weak-field series: the operator A acts as A g = d(g/R)/dux.
x, p, c, b = sp.symbols("x p c b", real=True)
R = sp.sqrt(x**2 + p) + c + b * x


def A(g):
    return sp.diff(g / R, x)


a1 = A(x)
a2 = A(a1)
a3 = A(a2)
n1 = A(sp.Integer(1))
n2 = A(n1)
series_function = sp.lambdify((x, p, c, b), [a1, a2, a3, n1, n2],
                              "numpy", cse=True)


def series_averages(constant=0.0, tilt=0.0):
    terms = series_function(UX, P, constant, tilt)
    return [float(np.sum(WEIGHT * term)) for term in terms]


c1, c2, c3, d1, d2 = series_averages()
alpha_eps = c3 / c1 - d2
alpha_td = alpha_eps * eps_per_td**2
assert abs(c2) < 1e-10 and abs(d1) < 1e-10
assert alpha_eps < 0


def field_from_eps(eps):
    return eps * density * sigma * kB * temperature / q


def scaled_mobility(eps, **options):
    return drift_velocity(field_from_eps(eps), density, **options) / (vT * eps)


# Finite-field flights against the series coefficient.
s1 = (scaled_mobility(0.1) / c1 - 1) / 0.1**2
s2 = (scaled_mobility(0.2) / c1 - 1) / 0.2**2
alpha_flights = (4 * s1 - s2) / 3
assert abs(alpha_flights / alpha_eps - 1) < 5e-3
field20 = 20 * townsend * density
W20 = drift_velocity(field20, density)
assert abs(drift_velocity(-field20, density) / W20 + 1) < 1e-8
assert abs(drift_velocity(2 * field20, 2 * density) / W20 - 1) < 1e-7

# A constant collision rate has no field correction, even at strong field.
flat_eps = 80 * eps_per_td
flat = scaled_mobility(flat_eps, speed_part=0.0, constant=2.0)
assert abs(flat * 2.0 - 1) < 1e-7

# Formal control: a one-way rate brings back the linear correction.
tilt = 0.2
e1, e2, e3, f1, f2 = series_averages(tilt=tilt)
linear_series = e2 / e1 - f1
linear_flights = (scaled_mobility(0.05, tilt=tilt)
                  - scaled_mobility(-0.05, tilt=tilt)) / (0.1 * e1)
assert abs(linear_series) > 0.01
assert abs(linear_flights / linear_series - 1) < 0.02

# Gauss collocation on one panel: INTEGRATE maps values at the panel points to
# integrals from the left edge up to each point, for a panel of half-width 1.
STAGES = 12
panel_points, panel_weights = legendre.leggauss(STAGES)
antiderivatives = legendre.legval(
    panel_points, legendre.legint(np.eye(STAGES), lbnd=-1)).T
INTEGRATE = antiderivatives @ np.linalg.inv(
    legendre.legvander(panel_points, STAGES - 1))


# Motion on a line: R = sqrt(u^2 + rest); rest = 0 means no collisions at rest.
def line_mobility(eps, rest):
    """Solve eps*h' + R*h = R*F for the deviation h - F, panel by panel.

    The sweep follows the acceleration, the stable direction. An even number
    of panels puts an edge at u = 0, where R has a kink when rest = 0.
    """
    end = 9 * max(1.0, np.sqrt(abs(eps))) * np.sign(eps)
    edges = np.linspace(-end, end, 401)
    deviation, number, current = 0.0, 1.0, 0.0
    for left, right in zip(edges[:-1], edges[1:]):
        half = 0.5 * (right - left)
        u = left + half * (panel_points + 1)
        maxwell = np.exp(-u * u / 2) / np.sqrt(2 * np.pi)
        damping = np.sqrt(u * u + rest) / eps
        matrix = np.eye(STAGES) + half * damping[:, None] * INTEGRATE
        slope = np.linalg.solve(matrix, u * maxwell - damping * deviation)
        values = deviation + half * (INTEGRATE @ slope)
        number += abs(half) * (panel_weights @ values)
        current += abs(half) * (panel_weights @ (u * values))
        deviation += half * (panel_weights @ slope)
    return current / (number * eps)


line_zero = np.sqrt(2 / np.pi)
line_ratio = {}
for eps in (0.001, 0.002, 0.2, -0.2, 4.0, 100.0):
    line_ratio[eps] = line_mobility(eps, 0.0) / line_zero
    formula = (1 - abs(eps)) / (1 - abs(eps)**1.5)
    line_error = abs(line_ratio[eps] / formula - 1)
    assert line_error < 1e-5, f"eps {eps}: relative error {line_error:.2e}"
growth_singular = (1 - line_ratio[0.002]) / (1 - line_ratio[0.001])
rest = 8 / np.pi
warm_zero = quad(lambda u: u * u * np.exp(-u * u / 2)
                 / np.sqrt(2 * np.pi * (u * u + rest)), -12, 12,
                 epsabs=1e-12, epsrel=1e-12)[0]
growth_warm = ((1 - line_mobility(0.2, rest) / warm_zero)
               / (1 - line_mobility(0.1, rest) / warm_zero))
assert 1.9 < growth_singular < 2.05
assert 3.8 < growth_warm < 4.1


# Full charge-exchange rule: collision rate follows the relative speed and the
# new ion takes the velocity of the neutral that was struck.
def exchange_swarm(eps_vector, seed):
    rng = np.random.default_rng(seed)
    ions, cap, burn, samples = 20000, 14.0, 120, 560
    u = rng.standard_normal((ions, 3))
    total = np.zeros_like(u)
    for step in range(burn + samples):
        u += rng.exponential(1 / cap, ions)[:, None] * eps_vector
        if step >= burn:
            total += u
        neutral = rng.standard_normal((ions, 3))
        difference = u - neutral
        relative = np.sqrt(np.einsum("ij,ij->i", difference, difference))
        assert relative.max() < cap
        hit = rng.random(ions) < relative / cap
        u[hit] = neutral[hit]
    means = total / samples
    return means.mean(axis=0), means.std(axis=0) / np.sqrt(ions)


eps20, eps80 = 20 * eps_per_td, 80 * eps_per_td
plus, plus_error = exchange_swarm(np.array([eps20, 0, 0]), 11)
minus, minus_error = exchange_swarm(np.array([-eps20, 0, 0]), 12)
assert np.all(np.abs(plus + minus) < 5 * np.hypot(plus_error, minus_error))
direction = np.array([1.0, 2.0, 2.0]) / 3
oblique, oblique_error = exchange_swarm(eps80 * direction, 13)
along = oblique @ direction
sideways = np.linalg.norm(oblique - along * direction)
assert sideways < 5 * np.linalg.norm(oblique_error)
mc20 = 0.5 * (plus[0] - minus[0])
mc20_error = 0.5 * np.hypot(plus_error[0], minus_error[0])
W80 = drift_velocity(80 * townsend * density, density)
mc_fall = (along / eps80) / (mc20 / eps20)
model_fall = (W80 / 80) / (W20 / 20)
assert mc_fall < 1 and model_fall < 1

# Accuracy of the simple collision rate against the exact mean relative speed.
speed = np.linspace(0.001, 8, 4000)
exact_rate = (np.sqrt(2 / np.pi) * np.exp(-speed**2 / 2)
              + (speed + 1 / speed) * erf(speed / np.sqrt(2)))
rate_error = np.max(np.abs(np.sqrt(speed**2 + 8 / np.pi) / exact_rate - 1))
assert rate_error < 0.04

# Polarization scattering: rough polarizability volume of O2, in m^3.
# The factor 1.105 turns the capture rate into a momentum-transfer rate.
polarizability = 1.6e-30
reduced_mass = mass / 2
capture = 2 * np.pi * np.sqrt(q**2 * polarizability
                              / (4 * np.pi * const.epsilon_0 * reduced_mass))
polar_rate = 1.105 * capture
polar_mobility = q / (reduced_mass * polar_rate * standard_density) * 1e4
added = 0.5 * polar_rate / (sigma * vT)
g1, g2, g3, h1, h2 = series_averages(constant=added)
alpha_added = (g3 / g1 - h2) * eps_per_td**2
assert abs(alpha_added) < abs(alpha_td)

# Other limits of the example; the cluster rate and threshold are rough inputs.
mobility_unit = q / (mass * sigma * vT * standard_density) * 1e4
mobility_zero = c1 * mobility_unit
mobility20 = W20 / field20 * density / standard_density * 1e4
transit = gap / W20
cluster_rate = 2e-42
cluster_fraction = 1 - np.exp(-cluster_rate * density**2 * transit)
ionization_volts = 12.0
gap_volts = field20 * gap
assert gap_volts < ionization_volts
space_charge_density = 0.01 * const.epsilon_0 * field20 / (q * gap) * 1e-6

print("EXAMPLE: O2+ in O2, rough effective cross section")
print(f"temperature = {temperature:.0f} K; pressure = {pressure_torr:.1f} Torr")
print(f"ion mass = {mass / const.atomic_mass:.3f} u")
print(f"cross section = {sigma:.1e} m^2; gap = {gap * 100:.1f} cm")
print(f"gas density N = {density:.4e} m^-3")
print(f"standard density for reduced mobility = {standard_density:.4e} m^-3")
print(f"thermal velocity vT = {vT:.2f} m/s")
print(f"eps per Td = {eps_per_td:.5f}; eps at 20 Td = {eps20:.4f}")
print(f"<A ux> = {c1:.6f}; <A^3 ux> = {c3:.6f}; <A^2 1> = {d2:.6f}")
print(f"forbidden averages: <A^2 ux> = {c2:.1e}; <A 1> = {d1:.1e}")
print(f"coefficient of eps^2, series = {alpha_eps:.6f}")
print(f"coefficient of eps^2, free flights = {alpha_flights:.6f}")
print(f"alpha = {alpha_td:.4e} Td^-2")
print(f"field for a 1% quadratic fall = {np.sqrt(0.01 / -alpha_td):.2f} Td")
print(f"reduced mobility at zero field = {mobility_zero:.4f} cm^2/(V s)")
print(f"reduced mobility at 20 Td = {mobility20:.4f} cm^2/(V s)")
print(f"field at 20 Td = {field20 / 100:.4f} V/cm; W = {W20:.2f} m/s")
print("E/N (Td), K/K(0) from flights, K/K(0) from quadratic law:")
for td in (5, 10, 20, 40, 80):
    ratio = scaled_mobility(td * eps_per_td) / c1
    print(f"  {td:2d}  {ratio:.5f}  {1 + alpha_td * td**2:.5f}")
print("SYMMETRY AND EXPANSION CHECKS")
print(f"one-way control b = {tilt:.1f}: linear coefficient, series"
      f" = {linear_series:.5f}")
print(f"one-way control: linear coefficient, flights = {linear_flights:.5f}")
print(f"line, no collisions at rest: K/K(0) at eps=0.2: {line_ratio[0.2]:.6f}")
print(f"same with field reversed, eps=-0.2: {line_ratio[-0.2]:.6f}")
print(f"its correction grows, eps 0.001 to 0.002, by {growth_singular:.4f}")
print(f"line, collisions at rest: growth, eps 0.1 to 0.2 = {growth_warm:.4f}")
print("FULL CHARGE-EXCHANGE RULE, MONTE CARLO")
print(f"W/vT at +20 Td = {plus[0]:.5f} +/- {plus_error[0]:.5f}")
print(f"W/vT at -20 Td = {minus[0]:.5f} +/- {minus_error[0]:.5f}")
print(f"oblique 80 Td: W/vT along = {along:.5f}, sideways = {sideways:.5f}")
print(f"Monte Carlo W / model W at 20 Td = {mc20 * vT / W20:.4f}"
      f" +/- {mc20_error * vT / W20:.4f}")
print(f"K(80 Td)/K(20 Td): Monte Carlo {mc_fall:.4f}, model {model_fall:.4f}")
print("SIZES OF NEGLECTED EFFECTS")
print(f"largest error of simple collision rate = {100 * rate_error:.2f} %")
print(f"polarizability volume, rough = {polarizability * 1e30:.1f} angstrom^3")
print(f"polarization-only reduced mobility = {polar_mobility:.3f} cm^2/(V s)")
print(f"with polarization rate added: K(0) = {g1 * mobility_unit:.3f}"
      f" cm^2/(V s)")
print(f"with polarization rate added: alpha = {alpha_added:.3e} Td^-2")
print(f"1/(N sigma) = {1e3 / (density * sigma):.3f} mm;"
      f" fraction of gap = {100 / (density * sigma * gap):.2f} %")
print(f"transit time at 20 Td = {transit * 1e6:.1f} us")
print(f"cluster rate, rough = {cluster_rate * 1e12:.0e} cm^6/s;"
      f" ions clustered = {100 * cluster_fraction:.2f} %")
print(f"gap voltage = {gap_volts:.3f} V; rough ionization threshold"
      f" = {ionization_volts:.0f} eV")
print(f"ion density for 1% field difference between plates = {space_charge_density:.1f} cm^-3")
print("checks complete")
```

Printed output:

```
EXAMPLE: O2+ in O2, rough effective cross section
temperature = 300 K; pressure = 0.1 Torr
ion mass = 31.998 u
cross section = 1.0e-18 m^2; gap = 5.0 cm
gas density N = 3.2188e+21 m^-3
standard density for reduced mobility = 2.6868e+25 m^-3
thermal velocity vT = 279.20 m/s
eps per Td = 0.03868; eps at 20 Td = 0.7736
<A ux> = 0.386244; <A^3 ux> = -0.035525; <A^2 1> = -0.027654
forbidden averages: <A^2 ux> = 0.0e+00; <A 1> = 0.0e+00
coefficient of eps^2, series = -0.064322
coefficient of eps^2, free flights = -0.064308
alpha = -9.6243e-05 Td^-2
field for a 1% quadratic fall = 10.19 Td
reduced mobility at zero field = 1.5526 cm^2/(V s)
reduced mobility at 20 Td = 1.5043 cm^2/(V s)
field at 20 Td = 0.6438 V/cm; W = 80.84 m/s
E/N (Td), K/K(0) from flights, K/K(0) from quadratic law:
   5  0.99764  0.99759
  10  0.99100  0.99038
  20  0.96893  0.96150
  40  0.91174  0.84601
  80  0.80596  0.38404
SYMMETRY AND EXPANSION CHECKS
one-way control b = 0.2: linear coefficient, series = -0.03921
one-way control: linear coefficient, flights = -0.03917
line, no collisions at rest: K/K(0) at eps=0.2: 0.878583
same with field reversed, eps=-0.2: 0.878583
its correction grows, eps 0.001 to 0.002, by 1.9731
line, collisions at rest: growth, eps 0.1 to 0.2 = 3.9174
FULL CHARGE-EXCHANGE RULE, MONTE CARLO
W/vT at +20 Td = 0.25675 +/- 0.00088
W/vT at -20 Td = -0.25653 +/- 0.00087
oblique 80 Td: W/vT along = 0.88885, sideways = 0.00086
Monte Carlo W / model W at 20 Td = 0.8864 +/- 0.0021
K(80 Td)/K(20 Td): Monte Carlo 0.8658, model 0.8318
SIZES OF NEGLECTED EFFECTS
largest error of simple collision rate = 2.62 %
polarizability volume, rough = 1.6 angstrom^3
polarization-only reduced mobility = 2.743 cm^2/(V s)
with polarization rate added: K(0) = 0.983 cm^2/(V s)
with polarization rate added: alpha = -2.223e-05 Td^-2
1/(N sigma) = 0.311 mm; fraction of gap = 0.62 %
transit time at 20 Td = 618.5 us
cluster rate, rough = 2e-30 cm^6/s; ions clustered = 1.27 %
gap voltage = 3.219 V; rough ionization threshold = 12 eV
ion density for 1% field difference between plates = 711.5 cm^-3
checks complete
```
